**Refinement with an inaccurate crossbar inverse: convergence, yield and neglected effects**

The program studies $x\leftarrow x+M(b-Ax)$, where $A$ is the wanted matrix, $\hat A=A+E$ is the matrix held by the crossbar and $M=\hat A^{-1}$. Convergence for all $b$ and all starts requires $\rho(I-MA)<1$, or equivalently $\operatorname{Re}\mu>-1/2$ for every eigenvalue $\mu$ of $A^{-1}E$. The program asserts that this criterion predicts the outcome of 235 actual runs, of which 146 converge, after leaving out arrays with $\rho$ within 0.05 of 1. It also asserts the damping limit, the finite-gain circuit equation, the error bound with converters, and the independence of the final error from the array when the digital residual is biased. For an 8×8 system with residuals in rational arithmetic, the measured reduction factor and the spectral radius are both 0.2022. At a programming spread of 4 µS, 99.5 % of 2000 simulated arrays converge, while a sufficient norm test accepts 39.5 %. Among the neglected effects sized by their reduction factor, a common conductance loss of 10 % matters most and raises $\rho$ to 0.283.

## Check in Python

```python
# Result under test: refinement x <- x + M (b - A x), with M = inverse(Ahat) supplied by
# an inaccurate crossbar and the residual computed digitally, converges for all b and
# all starts if and only if the spectral radius of I - M A is below 1; equivalently every
# eigenvalue mu of inverse(A) (Ahat - A) has real part above -1/2.
# A: wanted matrix; Ahat: matrix held by the array; both in units of g_unit = 100 uS.
# omega: damping factor multiplying the correction; rho: spectral radius.
import numpy as np
from fractions import Fraction
from scipy.constants import k as k_boltzmann, micro
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

rng = np.random.default_rng(12)
solve, eigvals = np.linalg.solve, np.linalg.eigvals
n = 8
g_unit = 100 * micro            # siemens
g_floor_uS = 1.0                # lowest conductance a cell can take
sigma_uS = 3.0                  # programming spread of the example
index = np.arange(n)
A = 0.6 ** np.abs(index[:, None] - index[None, :])
b = np.ones(n)


def program_arrays(spread_uS, count):
    noisy = A + spread_uS / 100 * rng.standard_normal((count, n, n))
    return np.maximum(noisy, g_floor_uS / 100)


def radius(matrix):
    return np.abs(eigvals(matrix)).max(axis=-1)


def iteration_matrix(Ahat, omega=1.0):
    return np.eye(n) - omega * solve(Ahat, np.broadcast_to(A, Ahat.shape))


def error_ratios(Ahat):
    return eigvals(solve(A, Ahat - A))


# ---- two by two case that can be followed by hand ----
A2 = np.array([[1.0, 0.5], [0.5, 1.0]])
b2 = np.array([1.0, 0.0])
print("2x2: A = [[1,0.5],[0.5,1]], b = (1,0), solution", np.round(solve(A2, b2), 4))
for shift in (-0.2, -0.3, 0.3):
    Ahat2 = A2 + shift * np.eye(2)
    mu2 = np.sort(eigvals(solve(A2, Ahat2 - A2)).real)
    factors = np.sort(eigvals(np.eye(2) - solve(Ahat2, A2)).real)
    assert np.allclose(factors, np.sort(mu2 / (1 + mu2)))
    x2 = np.zeros(2)
    for _ in range(60):
        x2 = x2 + solve(Ahat2, b2 - A2 @ x2)
    settled = np.abs(x2 - solve(A2, b2)).max() < 1e-8
    assert settled == (mu2.min() > -0.5)
    print(f"  diagonal error {shift:+.1f}: mu", np.round(mu2, 4),
          "factors", np.round(factors, 4), "converges", bool(settled))
x2 = np.zeros(2)
for step in range(1, 4):
    x2 = x2 + solve(A2 - 0.2 * np.eye(2), b2 - A2 @ x2)
    print(f"  diagonal error -0.2, iterate {step}:", np.round(x2, 4))

# ---- main example, residual in exact rational arithmetic ----
Ahat = program_arrays(sigma_uS, 1)[0]
T = iteration_matrix(Ahat)
rho = radius(T)
mu = error_ratios(Ahat)
A_exact = [[Fraction(3, 5) ** abs(i - j) for j in range(n)] for i in range(n)]
x_exact = [Fraction(5, 8)] + [Fraction(1, 4)] * (n - 2) + [Fraction(5, 8)]
assert all(sum(a * x for a, x in zip(row, x_exact)) == 1 for row in A_exact)
x_star = np.array([float(v) for v in x_exact])
x = [Fraction(0)] * n
errors = []
for _ in range(201):
    errors.append(float(max(abs(p - q) for p, q in zip(x, x_exact))))
    r = [1 - sum(a * v for a, v in zip(row, x)) for row in A_exact]
    peak = max(abs(v) for v in r)
    z = solve(Ahat, np.array([float(v / peak) for v in r]))
    scale = Fraction(float(peak))
    x = [v + Fraction(float(c)) * scale for v, c in zip(x, z)]
measured = (errors[200] / errors[40]) ** (1 / 160)
assert abs(measured / rho - 1) < 0.03   # bounded oscillation of a complex pair remains
print(f"8x8: top target 100 uS, spread {sigma_uS} uS, floor {g_floor_uS} uS")
print(f"condition number of A {np.linalg.cond(A):.3f}")
print("target row 1 (uS):", np.round(100 * A[0], 2))
print("held row 1 (uS):  ", np.round(100 * Ahat[0], 2))
print(f"norm of inverse(A)E {np.linalg.norm(solve(A, Ahat - A), 2):.4f}, "
      f"norm of T {np.linalg.norm(T, 2):.4f}")
print(f"min Re mu {mu.real.min():.4f}, max |mu| {np.abs(mu).max():.4f}")
print(f"rho {rho:.4f}, measured factor {measured:.4f}, "
      f"steps per decade {np.log(10) / -np.log(rho):.2f}")
print("largest error after steps 0,1,2,5,10,20,40:")
print("  ", " ".join(f"{errors[s]:.2e}" for s in (0, 1, 2, 5, 10, 20, 40)))


# ---- accuracy is set by the digital residual, not by the array ----
def refine(array, digital_A, steps=300):
    guess = np.zeros(n)
    for _ in range(steps):
        guess = guess + solve(array, b - digital_A @ guess)
    return guess


A_digital = np.round(A * 256) / 256
limit = solve(A_digital, b)
other = A + 0.1 * np.eye(n)
for array in (Ahat, other):
    assert radius(np.eye(n) - solve(array, A_digital)) < 1
    assert np.allclose(refine(array, A_digital), limit, atol=1e-11)
offset = 0.001 * np.cos(index)
guess = np.zeros(n)
for _ in range(300):
    guess = guess + solve(Ahat, b - A @ guess + offset)
assert np.allclose(guess - x_star, solve(A, offset), atol=1e-11)
print(f"error floor: double precision {np.abs(refine(Ahat, A) - x_star).max():.1e}, "
      f"A rounded to 1/256 {np.abs(limit - x_star).max():.2e}")

# ---- criterion against actual runs, converging and diverging ----
outcomes = []
for spread in (4, 8, 12, 16):
    for array in program_arrays(spread, 60):
        ratios = error_ratios(array)
        r_direct = radius(iteration_matrix(array))
        assert np.isclose(r_direct, np.abs(ratios / (1 + ratios)).max(), rtol=1e-6)
        if abs(r_direct - 1) < 0.05:
            continue                        # too slow to classify by running
        guess = np.zeros(n)
        verdict = None
        for _ in range(2000):
            guess = guess + solve(array, b - A @ guess)
            size = np.abs(guess - x_star).max()
            if size < 1e-9 or size > 1e8:
                verdict = size < 1
                break
        assert verdict is not None
        assert verdict == (ratios.real.min() > -0.5)
        outcomes.append(bool(verdict))
assert 20 < sum(outcomes) < len(outcomes) - 20
print(f"runs classified correctly {len(outcomes)}, converging {sum(outcomes)}")

# ---- yield against programming spread ----
print("yield of 2000 arrays: spread uS | norm<1/2 | converge | and stable | damped")
for spread in (2, 4, 6, 8, 10):
    arrays = program_arrays(spread, 2000)
    low = error_ratios(arrays).real.min(axis=1)
    norm_ok = np.linalg.norm(solve(A, arrays - A), 2, axis=(1, 2)) < 0.5
    converge = radius(iteration_matrix(arrays)) < 1
    loads = arrays.sum(axis=2) + 1
    stable = eigvals(arrays / loads[:, :, None]).real.min(axis=1) > 0
    assert np.all(converge[norm_ok])
    print(f"  {spread:4d} | {norm_ok.mean():.3f} | {converge.mean():.3f} | "
          f"{(converge & stable).mean():.3f} | {(low > -1).mean():.3f}")

# ---- damping rescues an array that diverges (taken from the 10 uS set) ----
pick = np.flatnonzero((low > -0.9) & (low < -0.6))[0]
hard = arrays[pick]
omega_max = 2 * (1 + low[pick])
crossing = brentq(lambda w: radius(iteration_matrix(hard, w)) - 1,
                  0.5 * omega_max, 2 * omega_max)
assert np.isclose(crossing, omega_max, rtol=1e-6)
print(f"diverging array: min Re mu {low[pick]:.4f}, rho {radius(iteration_matrix(hard)):.4f}"
      f", omega limit {omega_max:.4f}")
print(f"  rho at half that omega {radius(iteration_matrix(hard, omega_max / 2)):.4f}")

# ---- neglected effects, sized for the example array ----
omega_lim = 2 * (1 + mu.real.min())
assert radius(iteration_matrix(1.01 / omega_lim * Ahat)) < 1
assert radius(iteration_matrix(0.99 / omega_lim * Ahat)) > 1
print(f"common conductance factor 0.9: rho {radius(iteration_matrix(0.9 * Ahat)):.4f}, "
      f"lowest allowed factor {1 / omega_lim:.4f}")


def with_gain(array, gain):
    return array + np.diag(array.sum(axis=1) + 1) / gain


# Full Kirchhoff equations with node voltages u and amplifier outputs v = -gain u.
v_in = np.cos(index)
kirchhoff = np.block([[-np.diag(Ahat.sum(axis=1) + 1), Ahat],
                      [50 * np.eye(n), np.eye(n)]])
v_full = solve(kirchhoff, np.concatenate([-v_in, np.zeros(n)]))[n:]
assert np.allclose(v_full, -solve(with_gain(Ahat, 50), v_in))
gain = 1e4
print(f"amplifier gain {gain:.0f}: rho {radius(iteration_matrix(with_gain(Ahat, gain))):.4f}")


def with_wires(array, segment_ohm):
    # Column wires driven at row 0, row wires held at zero volts beyond column 0.
    g_wire = 1 / segment_ohm
    lap = np.zeros((2 * n * n, 2 * n * n))
    drive = np.zeros((2 * n * n, n))

    def join(p, q, g):
        lap[p, p] += g
        lap[q, q] += g
        lap[p, q] -= g
        lap[q, p] -= g

    for i in range(n):
        for j in range(n):
            col, row = i * n + j, n * n + i * n + j
            join(col, row, array[i, j] * g_unit)
            if i > 0:
                join(col, col - n, g_wire)
            else:
                lap[col, col] += g_wire
                drive[col, j] = g_wire
            if j > 0:
                join(row, row - 1, g_wire)
            else:
                lap[row, row] += g_wire
    nodes = solve(lap, drive)
    return g_wire * nodes[n * n + n * index] / g_unit


assert np.allclose(with_wires(Ahat, 1e-3), Ahat, atol=1e-4)
segment = 2.0
wired = with_wires(Ahat, segment)
print(f"wire {segment} ohm per cell: largest change {100 * np.abs(wired - Ahat).max():.3f} uS, "
      f"rho {radius(iteration_matrix(wired)):.4f}")

v_peak, adc_range, bits, v_curve, read_noise = 0.05, 0.4, 10, 0.5, 0.01
dac_step, adc_step = 2 * v_peak / 2**bits, 2 * adc_range / 2**bits


def run_analogue(array, noise=0.0, curved=False, converters=False):
    # Error dynamics: solving A x = 0 from minus the solution avoids the rounding floor.
    err = -x_star
    sizes, highest = [np.linalg.norm(err)], 0.0
    for _ in range(120):
        res = -A @ err
        gain_up = v_peak / np.abs(res).max()
        volts = gain_up * res
        if converters:
            volts = np.round(volts / dac_step) * dac_step
        out = solve(array * (1 + noise * rng.standard_normal((n, n))), volts)
        if curved:              # cell current g * v_curve * sinh(v / v_curve)
            out = v_curve * np.arcsinh(out / v_curve)
        highest = max(highest, np.abs(out).max())
        if converters:
            out = np.round(out / adc_step) * adc_step
        err = err + out / gain_up
        sizes.append(np.linalg.norm(err))
    sizes = np.array(sizes)
    return (sizes[120] / sizes[20]) ** 0.01, sizes, highest


print(f"input peak {v_peak} V, output range {adc_range} V, {bits} bit converters")
print(f"read noise {100 * read_noise:.0f} %: factor {run_analogue(Ahat, noise=read_noise)[0]:.4f}")
factor, _, top = run_analogue(Ahat, curved=True)
print(f"sinh cells with {v_curve} V scale: factor {factor:.4f}, peak output {top:.3f} V")
factor, sizes, top = run_analogue(Ahat, converters=True)
eta = np.sqrt(n) * np.linalg.norm(A, 2) / v_peak * (
    np.linalg.norm(np.linalg.inv(Ahat), 2) * dac_step / 2 + adc_step / 2)
bound = np.linalg.norm(T, 2) + eta
assert top < adc_range
assert np.all(sizes[1:] <= bound * sizes[:-1] * (1 + 1e-9))
print(f"converters: factor {factor:.4f}, eta {eta:.4f}, bound norm(T)+eta {bound:.4f}, "
      f"worst step {np.max(sizes[1:] / sizes[:-1]):.4f}")
together = 0.9 * with_gain(wired, gain)
factor, _, top = run_analogue(together, read_noise, True, True)
assert factor < 1 and top < adc_range
print(f"all of these with conductance factor 0.9: factor {factor:.4f}, peak {top:.3f} V")

# ---- settling of the amplifiers, time in units of 1/(2 pi bandwidth) ----
bandwidth = 10e6


def settle(array, duration, points=4001):
    loads = array.sum(axis=1) + 1
    times = np.linspace(0, duration, points)
    sol = solve_ivp(lambda t, v: -(array @ v + v_in) / loads, (0, duration), np.zeros(n),
                    t_eval=times, rtol=1e-9, atol=1e-11)
    final = -solve(array, v_in)
    return times, np.abs(sol.y - final[:, None]).max(axis=0) / np.abs(final).max()


slowest = eigvals(Ahat / (Ahat.sum(axis=1) + 1)[:, None]).real.min()
assert slowest > 0
times, deviation = settle(Ahat, 30 / slowest)
assert deviation[-1] < 1e-6
swapped = A[[1, 0] + list(range(2, n))]     # invertible, but with a positive feedback mode
unstable = eigvals(swapped / (swapped.sum(axis=1) + 1)[:, None]).real.min()
assert unstable < 0 and settle(swapped, 20 / -unstable)[1][-1] > 1e3
to_us = 1e6 / (2 * np.pi * bandwidth)
settled_at = times[np.flatnonzero(deviation > 1e-3)[-1] + 1]
print(f"bandwidth {bandwidth / 1e6:.0f} MHz: slowest time constant {to_us / slowest:.3f} us, "
      f"within 0.1 % after {to_us * settled_at:.2f} us")
row_g = (Ahat.sum(axis=1).max() + 1) * g_unit
thermal = np.sqrt(4 * k_boltzmann * 300 * row_g * bandwidth)
print(f"thermal noise at 300 K {thermal * 1e9:.2f} nA, "
      f"peak input current {v_peak * g_unit * 1e6:.2f} uA, "
      f"ratio {100 * thermal / (v_peak * g_unit):.3f} %")
print("success")
```

Running it gives:

```
2x2: A = [[1,0.5],[0.5,1]], b = (1,0), solution [ 1.3333 -0.6667]
  diagonal error -0.2: mu [-0.4    -0.1333] factors [-0.6667 -0.1538] converges True
  diagonal error -0.3: mu [-0.6 -0.2] factors [-1.5  -0.25] converges False
  diagonal error +0.3: mu [0.2 0.6] factors [0.1667 0.375 ] converges True
  diagonal error -0.2, iterate 1: [ 2.0513 -1.2821]
  diagonal error -0.2, iterate 2: [ 0.881  -0.2301]
  diagonal error -0.2, iterate 3: [ 1.6308 -0.9617]
8x8: top target 100 uS, spread 3.0 uS, floor 1.0 uS
condition number of A 12.183
target row 1 (uS): [100.    60.    36.    21.6   12.96   7.78   4.67   2.8 ]
held row 1 (uS):   [99.98 63.14 38.22 23.77 17.82  4.16  2.78  1.  ]
norm of inverse(A)E 0.4448, norm of T 0.4819
min Re mu -0.0934, max |mu| 0.1862
rho 0.2022, measured factor 0.2022, steps per decade 1.44
largest error after steps 0,1,2,5,10,20,40:
   6.25e-01 1.19e-01 1.93e-02 1.24e-04 4.62e-08 5.74e-15 7.54e-29
error floor: double precision 2.8e-16, A rounded to 1/256 2.54e-03
runs classified correctly 235, converging 146
yield of 2000 arrays: spread uS | norm<1/2 | converge | and stable | damped
     2 | 1.000 | 1.000 | 1.000 | 1.000
     4 | 0.395 | 0.995 | 0.995 | 1.000
     6 | 0.005 | 0.917 | 0.917 | 1.000
     8 | 0.000 | 0.770 | 0.770 | 0.999
    10 | 0.000 | 0.569 | 0.569 | 0.978
diverging array: min Re mu -0.6857, rho 2.1815, omega limit 0.6286
  rho at half that omega 0.7981
common conductance factor 0.9: rho 0.2827, lowest allowed factor 0.5515
amplifier gain 10000: rho 0.2012
wire 2.0 ohm per cell: largest change 0.765 uS, rho 0.2056
input peak 0.05 V, output range 0.4 V, 10 bit converters
read noise 1 %: factor 0.2013
sinh cells with 0.5 V scale: factor 0.1995, peak output 0.157 V
converters: factor 0.2028, eta 0.1051, bound norm(T)+eta 0.5870, worst step 0.3021
all of these with conductance factor 0.9: factor 0.2780, peak 0.195 V
bandwidth 10 MHz: slowest time constant 0.262 us, within 0.1 % after 1.17 us
thermal noise at 300 K 8.60 nA, peak input current 5.00 uA, ratio 0.172 %
success
```
